Dear colleague,

When a dry carbon bed receives HCl together with silicon tetrachloride, and SiCl₄ is the more strongly held of the two, HCl leaves the bed for a time at a higher concentration than it has in the feed. The height of this roll-up plateau follows from the two feed concentrations and the two Langmuir constants. I derive it below in two ways, list what each way assumes, and then work out a model column.

THE RESULT

Index 1 is HCl and index 2 is SiCl₄. The feed concentrations are c₁ and c₂, both positive, in mol per m³ of gas. The Langmuir constants are K₁ and K₂, in m³/mol, with K₂ > K₁ > 0. Both gases have the same site capacity, and the bed is clean at the start. The plateau concentration x of HCl is then the positive root of

K₁K₂x² + [K₂ − K₁ − K₁K₂(c₁ + c₂)]x − (K₂ − K₁)c₁ = 0.   (1)

With B = K₂ − K₁ − K₁K₂(c₁ + c₂), this root is

x = {−B + √[B² + 4K₁K₂(K₂ − K₁)c₁]} / (2K₁K₂).   (2)

It lies between c₁ and c₁ + c₂. To see this, call the left side of (1) f(x). Then

f(0) = −(K₂ − K₁)c₁ < 0,
f(c₁) = −K₁K₂c₁c₂ < 0,
f(c₁ + c₂) = (K₂ − K₁)c₂ > 0.

The two roots have a negative product, so exactly one is positive, and the signs place it between c₁ and c₁ + c₂.

COMMON GROUND

Let z be the distance from the inlet and t the time since the feed was switched on. The superficial gas velocity is u, the void fraction is ε, and qᵢ is the adsorbed amount of gas i per volume of bed, voids included. Both chlorides are dilute in an inert carrier, so u is taken as constant. The bed is isothermal and its pressure is uniform. Gas and carbon are free of water and neither chloride reacts, so the amount of each is conserved.

Each adsorbed molecule takes one site, and there are Q moles of sites per volume of bed. If θ₀ is the empty fraction, Langmuir equilibrium sets the fraction held by gas i to Kᵢcᵢθ₀. The fractions add up to 1, hence

qᵢ = QKᵢcᵢ/D,   D = 1 + K₁c₁ + K₂c₂.   (3)

Gas and carbon are in this equilibrium at every position, and axial mixing is left out of the model. In the first derivation c₁, c₂ and D refer to the feed.

FIRST DERIVATION: AN INVENTORY OF THE BED

Assume that the bed divides into three uniform zones separated by two sharp fronts. From the inlet to zₛ, the bed is in equilibrium with the feed. From zₛ to z_f, the gas contains HCl at concentration x and no SiCl₄. Beyond z_f, the bed is clean. Both fronts start at the inlet at t = 0.

Step 1: count the SiCl₄. All that has entered sits in the first zone:

u c₂ t = zₛ(εc₂ + q₂).

The front therefore moves at the constant speed vₛ = zₛ/t, and division by c₂ gives

u/vₛ − ε = q₂/c₂ = QK₂/D.   (4)

Step 2: count the HCl beyond a fixed plane in the middle zone. Gas crosses this plane with HCl concentration x. What crosses it fills fresh bed at the leading front, whose speed is v_f. With the plateau loading q_P = QK₁x/(1 + K₁x),

u x = v_f(εx + q_P).   (5)

Step 3: count all the HCl. What has entered is shared between the first two zones:

u c₁ t = zₛ(εc₁ + q₁) + (z_f − zₛ)(εx + q_P).

Divide by t and use (5) for the term that contains v_f:

u c₁ = vₛ(εc₁ + q₁) + u x − vₛ(εx + q_P).

Collecting terms gives

(u/vₛ − ε)(c₁ − x) = q₁ − q_P.   (6)

Step 4: insert the isotherm. With (3) and (4), the capacity Q cancels from (6):

K₂(c₁ − x)/D = K₁c₁/D − K₁x/(1 + K₁x).   (7)

Multiply by D(1 + K₁x). The right side becomes

K₁c₁(1 + K₁x) − K₁x(1 + K₁c₁ + K₂c₂) = K₁(c₁ − x) − K₁K₂c₂x,

because the two terms K₁²c₁x cancel. The left side is

K₂(c₁ − x)(1 + K₁x) = K₂c₁ − K₂x + K₁K₂c₁x − K₁K₂x².

Subtracting the left side from the right side and ordering by powers of x gives (1).

Step 5: check the order of the fronts. The middle zone exists if v_f > vₛ. By (4) and (5), this means K₂/D > K₁/(1 + K₁x). Rearranging (7) gives

x[K₂/D − K₁/(1 + K₁x)] = c₁(K₂ − K₁)/D.   (8)

The right side is positive and so is x. The bracket is therefore positive, and the HCl front runs ahead.

Equation (6) also shows where the surplus HCl comes from. Since x > c₁, its left side is negative, so q₁ < q_P. As the SiCl₄ front passes, the HCl loading falls from q_P to q₁, and the HCl set free raises the concentration in the gas ahead.

SECOND DERIVATION: CHARACTERISTIC DIRECTIONS

This route starts from the local balance and does not presuppose sharp fronts. Here c₁ and c₂ are local concentrations until the feed values are inserted. Conservation of each gas reads

ε ∂cᵢ/∂t + ∂qᵢ/∂t + u ∂cᵢ/∂z = 0.   (9)

The inlet and initial data are constants that contain no length or time, so I seek a solution that depends on z/t. It consists of constant states joined by waves.

Step 1: find the wave speeds. Let A be the matrix with entries ∂qᵢ/∂cⱼ. Differentiating (3) gives

A₁₁ = QK₁(1 + K₂c₂)/D²,   A₁₂ = −QK₁K₂c₁/D²,
A₂₁ = −QK₁K₂c₂/D²,   A₂₂ = QK₂(1 + K₁c₁)/D².

A small change of composition along an eigenvector of A, with eigenvalue λ, travels at the speed u/(ε + λ). The larger eigenvalue belongs to the slower wave, which stays nearer the inlet.

Step 2: find the directions. Write the eigenvector as (−m, 1), so that the HCl concentration changes by −m for each unit change of the SiCl₄ concentration. The second row of the eigenvalue equation gives

λ = QK₂[1 + K₁(c₁ + mc₂)]/D².   (10)

Inserting this in the first row gives

K₁K₂c₂m² + [K₂ − K₁ + K₁K₂(c₁ − c₂)]m − K₁K₂c₁ = 0.   (11)

For positive c₁ and c₂ the two roots have opposite signs. By (10), the positive root has the larger λ and belongs to the slower wave. From here on, m is that positive root.

Step 3: show that the composition path is straight. Equation (11) can be grouped as

K₁K₂(m − 1)(c₁ + mc₂) + (K₂ − K₁)m = 0.

Define x = c₁ + mc₂. This is the HCl concentration at which a straight line of direction (−m, 1) reaches zero SiCl₄. The grouped equation becomes

x = (K₂ − K₁)m / [K₁K₂(1 − m)].   (12)

Since x and m are positive, m < 1. The right side of (12) depends on m but not on the position along the line. If (11) holds at one point of the line, it therefore holds with the same m at every point of it. The eigenvector keeps its direction, and the slower wave follows this straight line.

Step 4: locate the plateau. The faster wave must end at the clean bed, c₁ = c₂ = 0. On the axis c₂ = 0 the entry A₂₁ vanishes, and the eigenvalues are

QK₁/(1 + K₁c₁)²   and   QK₂/(1 + K₁c₁).

The first is smaller because K₂ > K₁, and its eigenvector points along the axis. The faster wave thus runs along the HCl axis to the clean state. The slower wave starts at the feed composition and follows its straight line. The two paths meet at the composition (x, 0), which is the plateau.

Step 5: eliminate m. Solving (12) for m gives

m = K₁K₂x / (K₂ − K₁ + K₁K₂x).

Insert this in x = c₁ + mc₂, now with the feed concentrations, and multiply by the denominator:

x(K₂ − K₁ + K₁K₂x) = c₁(K₂ − K₁ + K₁K₂x) + K₁K₂c₂x.

Moving every term to the left gives (1) again.

Step 6: determine whether the waves are sharp. Let s be the SiCl₄ concentration along the slower path, from 0 at the plateau to c₂ at the feed. The HCl concentration is x − ms, so (10) becomes

λ(s) = QK₂(1 + K₁x) / [1 + K₁x + (K₂ − mK₁)s]².

Since m < 1 and K₂ > K₁, the coefficient of s is positive and λ falls as s rises. Compositions near the feed therefore travel faster than those ahead of them, and the wave remains a jump.

A jump must conserve both gases. Because the direction (−m, 1) is constant, integrating A along the path gives a change of loading parallel to the change of concentration. Their ratio is the mean of λ(s):

(1/c₂) ∫₀^c₂ λ(s) ds = QK₂/D,

with D taken at the feed. Both gases then give the same jump speed, u/(ε + QK₂/D), in agreement with (4).

On the HCl axis, the eigenvalue QK₁/(1 + K₁c₁)² also falls with rising concentration. The leading wave is therefore a jump as well. Its mean eigenvalue between 0 and x is QK₁/(1 + K₁x), which reproduces (5).

WHAT EACH ROUTE ASSUMES

Both routes assume:
– competitive Langmuir equilibrium with equal site capacities, K₂ > K₁, and one site per molecule;
– local equilibrium without axial mixing;
– constant temperature, pressure and gas velocity;
– no reaction and no water;
– a clean bed at the start and a constant feed.

The inventory route assumes in addition that there are three uniform zones and two sharp fronts. Given this pattern, it needs the loadings of two states, the feed and the plateau. Equation (6) holds for any equilibrium isotherm that produces the same pattern. The Langmuir form enters at step 4.

The characteristic route assumes in addition that the isotherm can be differentiated and that the solution depends on z/t. It uses the isotherm at every composition along the path. In return, it yields the three zones and the sharpness of both fronts as results. Its straight paths rest on the factorised form of (11), and hence on the Langmuir isotherm (3).

A MODEL COLUMN

Take a feed at 298 K and 100 kPa with 0.2 % HCl and 0.3 % SiCl₄ by mole in dry nitrogen. For an ideal gas, cᵢ = yᵢp/(RT), where yᵢ is the mole fraction and p the pressure. This gives c₁ = 0.0807 mol/m³ and c₂ = 0.121 mol/m³.

The carbon is a model adsorbent with assumed constants K₁ = 5 m³/mol and K₂ = 40 m³/mol, an assumed capacity Q = 1000 mol/m³ and an assumed void fraction ε = 0.4. The bed is 0.5 m long and the superficial velocity is 0.1 m/s. The numbers below belong to this model.

Equation (2) gives x = 0.133 mol/m³, or 0.330 % HCl in the outlet gas. This is 1.65 times the feed value. The slope is m = 0.432: for each mole of SiCl₄ in the feed gas, the plateau gas carries 0.432 mol of HCl beyond the HCl of the feed.

A front reaches the outlet after the bed length divided by its speed:

HCl front:   t_f = (L/u)[ε + QK₁/(1 + K₁x)] = 4.17 h
SiCl₄ front:   tₛ = (L/u)[ε + QK₂/D] = 8.89 h

Between these times the outlet carries HCl at the plateau value and no SiCl₄. After tₛ it has the feed composition. HCl occupies a fraction 0.399 of the sites in the plateau zone and 0.0646 behind the SiCl₄ front.

For your exhaust line, the plateau sets the HCl load. If the outlet gas is diluted with HCl-free gas to a prescribed HCl fraction, the total flow after dilution is proportional to the HCl flow. During the plateau it must be 1.65 times the total flow calculated from the feed concentration.

The effect of K₂ can be read from (1) after regrouping and division by K₁K₂(x − c₁):

x(c₁ + c₂ − x)/(x − c₁) = 1/K₁ − 1/K₂.   (13)

For c₁ < x < c₁ + c₂, the left side is the product of x/(x − c₁) and c₁ + c₂ − x. Both factors are positive and fall as x rises. At fixed K₁ and fixed feed, a larger K₂ raises the right side and therefore lowers the plateau.

A larger K₂ also lengthens the plateau. By (8), its duration is

tₛ − t_f = (L/u) Q c₁(K₂ − K₁)/(xD).

The factor (K₂ − K₁)/D rises with K₂, since its derivative is (1 + K₁c₁ + K₁c₂)/D² > 0, while x falls.

With the smaller assumed value K₂ = 10 m³/mol and everything else unchanged, the roll-up factor x/c₁ is 1.91 and the plateau lasts 1.39 h. With K₂ = 40 m³/mol, the factor is 1.65 and the duration is 4.72 h. As K₂ approaches K₁, the plateau height approaches c₁ + c₂ and its duration goes to zero.